# Peak Stress of Graphene from a Quadratic Stress Law

**Question**

I am working on an exercise about the strength of graphene. The sheet is pulled along one direction, and its stress is given as a function of strain by

$$\text{stress} = E\,(\text{strain}) + D\,(\text{strain})^2,\qquad E = 340\ \text{N/m},\quad D = -690\ \text{N/m}.$$

I have to show that the stress has a peak near 42 N/m, at a strain near 0.25.

My first try was Hooke's law at a strain of 0.25, which gives $340\times 0.25 = 85$ N/m, about twice the value I am supposed to find. I suspect that the quadratic term takes away the other half, but I don't see why it should be a half.

There are also things about the meaning that I can't sort out. Why is a stress measured in N/m? At a strain of 0.25 the sheet is a quarter longer than before, so does it matter how strain is defined? And is the peak the point where the sheet breaks if I hang a weight on it? Would a real sheet get that far?

**Answer**

Your suspicion about the half is right, and it follows from the shape of a parabola. The definition of strain does matter here: it decides whether the peak of the stress law is also the peak of the pulling force. I start with the definitions, then find the peak, and then take your other questions in turn.

**What the symbols mean**

A single atomic layer has no sharply defined thickness, so one divides the force by the width of the sheet and not by a cross-sectional area. That gives N/m. To compare with bulk materials, one divides afterwards by an agreed thickness.

Let the sheet have original length $L_0$ and stretched length $L$. Define

$$\lambda=\frac{L}{L_0},\qquad e=\lambda-1,\qquad \eta=\frac{\lambda^2-1}{2}=e+\frac{e^2}{2}.$$

Here $\lambda$ is the stretch, $e$ the engineering strain and $\eta$ the Green strain. For small strain, $e$ and $\eta$ agree; at the strains of this exercise they differ by about a tenth.

I read the coefficients in a matched pair from nonlinear elasticity, in which the strain is $\eta$ and the stress is the second Piola-Kirchhoff stress $S$. This stress is defined so that $S\,d\eta$ is the work done per unit of original area. The law is then

$$S(\eta)=E\eta+D\eta^2 .$$

The pull is uniaxial in stress: the side edges are free, the sheet may contract sideways, and no work is done on those edges. The effect of the contraction is contained in $E$ and $D$. The sheet is taken as flawless and uniformly strained, and one curve is used for every pulling direction.

**The peak**

At a smooth maximum the slope vanishes. Differentiating term by term,

$$\frac{dS}{d\eta}=E+2D\eta=0\quad\Rightarrow\quad \eta^*=-\frac{E}{2D}=\frac{E}{2|D|}.$$

The last form uses $D=-|D|$. The second derivative is $2D<0$, so this is a maximum. Inserting $\eta^*$ into the law,

$$S^*=E\,\frac{E}{2|D|}-|D|\,\frac{E^2}{4|D|^2}
=\frac{E^2}{2|D|}-\frac{E^2}{4|D|}=\frac{E^2}{4|D|}.$$

The first term is the Hooke value at the peak strain, and the quadratic term removes half of it. This holds for any $E>0$ and $D<0$, so $S^*=E\eta^*/2$.

With the given numbers,

$$\eta^*=\frac{340}{2\times 690}=\frac{340}{1380}=0.246,$$

$$S^*=\frac{340^2}{4\times 690}\ \text{N/m}=\frac{115600}{2760}\ \text{N/m}=41.9\ \text{N/m}.$$

These are the values asked for, 0.25 and 42 N/m after rounding. Hooke's law at the same strain gives 83.8 N/m, twice the peak. A direct numerical search for the maximum of $S$ gives the same strain and stress.

You can also find the peak without calculus, by completing the square. From $E=2|D|\eta^*$,

$$S=2|D|\eta^*\eta-|D|\eta^2
=|D|\eta^{*2}-|D|(\eta-\eta^*)^2
=S^*-|D|(\eta-\eta^*)^2 .$$

The last step uses $|D|\eta^{*2}=E^2/(4|D|)=S^*$. The subtracted term is never negative, so $S$ cannot exceed $S^*$. This form also shows how flat the top is:

| Green strain | $S$ (N/m) |
|---|---|
| 0.10 | 27.1 |
| 0.20 | 40.4 |
| 0.25 | 41.9 |
| 0.30 | 39.9 |

Between strains of 0.20 and 0.30 the stress stays within 5% of its peak value. A small error in locating the maximum therefore changes the stress read off there very little.

Two limits help to read the formulas. If $|D|$ shrinks at fixed $E$, the peak moves to larger strain and larger stress, and for $D=0$ there is none: a purely linear law has no strength limit. If $E$ grows at fixed $D$, the peak strain grows in proportion to $E$ and the peak stress as $E^2$.

For the conversion to a bulk stress, take the conventional layer thickness of 0.335 nm:

$$\frac{41.88\ \text{N/m}}{0.335\times10^{-9}\ \text{m}}=1.25\times10^{11}\ \text{Pa}=125\ \text{GPa}.$$

**Is the size reasonable?**

The energy stored up to the peak gives a check against the scale of chemical bonds. Per unit of original area it is

$$W^*=\int_0^{\eta^*}S\,d\eta=\frac{E\eta^{*2}}{2}+\frac{D\eta^{*3}}{3}.$$

Using $\eta^*=-E/(2D)$, the first term is $E^3/(8D^2)$. In the second, $\eta^{*3}=-E^3/(8D^3)$, so that term is $-E^3/(24D^2)$. Therefore

$$W^*=\frac{E^3}{D^2}\left(\frac18-\frac1{24}\right)=\frac{E^3}{12D^2}=6.88\ \text{J/m}^2 .$$

A unit cell of graphene has an area of about 0.0524 nm² and holds two atoms. The energy per atom is thus

$$\frac{6.88\times0.0524\times10^{-18}}{2}\ \text{J}=1.80\times10^{-19}\ \text{J}\approx1.1\ \text{eV}.$$

That is an energy of the electronvolt size expected for strongly strained chemical bonds, and it is far above the thermal energy of 0.026 eV at 300 K.

**Is this also the largest force?**

Not quite, if the law is read in $S$ and $\eta$. Let $F$ be the pulling force and $B_0$ the original width. When the length grows by $dL=L_0\,d\lambda$, the work is $F L_0\,d\lambda$. Divided by the original area $B_0L_0$, it becomes $P\,d\lambda$, with $P=F/B_0$ the nominal stress. This must equal $S\,d\eta$. Since $\eta=(\lambda^2-1)/2$, we have $d\eta=\lambda\,d\lambda$, and so

$$P=\lambda S .$$

At the peak of $S$ the factor $\lambda$ is still growing, so the force is still rising there. To find its maximum, write $\lambda=\sqrt{1+2\eta}$, for which $d\lambda/d\eta=1/\lambda$. Then

$$\frac{dP}{d\eta}=\frac{S}{\lambda}+\lambda\frac{dS}{d\eta}=0 .$$

Multiplying by $\lambda$ and using $\lambda^2=1+2\eta$,

$$E\eta+D\eta^2+(1+2\eta)(E+2D\eta)=0 .$$

The product expands to $E+2D\eta+2E\eta+4D\eta^2$. Collecting powers of $\eta$,

$$5D\eta^2+(3E+2D)\eta+E=0 .$$

With the numbers, $5D=-3450$ N/m and $3E+2D=1020-1380=-360$ N/m. After a change of sign the equation is $3450\eta^2+360\eta-340=0$, whose positive root is

$$\eta=\frac{-360+\sqrt{360^2+4\times3450\times340}}{2\times3450}=0.266 .$$

The negative root belongs to compression. The engineering strain at the force maximum is $e=\sqrt{1+2\times0.266}-1=0.238$, and the force per original width is

$$P_{\max}=1.238\times41.6\ \text{N/m}=51.5\ \text{N/m}.$$

At the peak of $S$ itself, $e=0.222$ and $P=51.2$ N/m. The two peaks thus lie close together in strain, and the force differs by less than 1% between them. The step from 41.9 to 51.5 N/m comes almost entirely from the factor $\lambda$, that is, from the definition of stress.

If an exercise instead declares the same law to hold between nominal stress and engineering strain, the algebra of the peak is unchanged. The force maximum is then itself 41.9 N/m, at $e=0.246$. That would be a different material law with the same two coefficients, so one should say which pair is meant.

**What happens if you hang a weight on it?**

Let the weight apply a constant nominal stress $P_0$. When the sheet lengthens, the weight sinks and loses potential energy. The total energy per original area is, up to a constant,

$$\Pi(e)=W(e)-P_0e,\qquad \frac{d\Pi}{de}=P-P_0,\qquad \frac{d^2\Pi}{de^2}=\frac{dP}{de}.$$

Equilibrium requires $P=P_0$, and it is stable if $P$ rises with strain there. For a positive load below $P_{\max}$ there is one such state on the rising part of the curve. The state with the same force on the falling part is an energy maximum and is unstable. When $P_0$ exceeds $P_{\max}$, no equilibrium is left and the sheet runs away. Counting the minima of $\Pi$ numerically gives one at $0.99\,P_{\max}$ and none at $1.01\,P_{\max}$.

So, within this model, the weight breaks the sheet at the maximum of $P$, slightly beyond the maximum of $S$.

Suppose now that you hold the two ends at a fixed distance instead. The force no longer has to match a weight, but the uniform state still becomes unstable past the force maximum. Divide the sheet into two equal parts, one behind the other along the pull, and let their strains change to $e+\delta$ and $e-\delta$. The total length is unchanged. Expanding to second order in $\delta$, the mean energy changes by

$$\frac{W(e+\delta)+W(e-\delta)}{2}-W(e)\approx\frac{\delta^2}{2}\frac{d^2W}{de^2}=\frac{\delta^2}{2}\frac{dP}{de}.$$

The first-order terms cancel. Once $dP/de<0$, the energy falls when one part stretches at the expense of the other, so the strain concentrates. This estimate leaves out the energy of the boundary between the parts, which can delay the instability in a short sheet.

**How far can the quadratic law be trusted?**

The law is a series in strain cut off after two terms, and a strain of 0.25 is not small. Suppose the next term is $C\eta^3$, and that it contributes a fraction $s$ of the peak stress at $\eta^*$, so that $C\eta^{*3}=sS^*$. The new peak lies at $\eta^*+\delta$. To first order in $C$, the condition of zero slope reads

$$2D\delta+3C\eta^{*2}=0\quad\Rightarrow\quad
\delta=\frac{3C\eta^{*2}}{2|D|}=\frac{3sS^*}{2|D|\eta^*}=\frac{3}{2}\,s\,\eta^* .$$

The last step uses $S^*=|D|\eta^{*2}$. The peak stress changes by the fraction $s$ to first order, because moving along a flat top costs nothing at that order.

I take $s=\pm5\%$ as an assumed size, which means $C=\pm140$ N/m. The first-order shifts are then 5% in stress and 7.5% in strain. The full solution gives a peak of 44.3 N/m at 0.268 for the positive sign, and 40.0 N/m at 0.230 for the negative sign. The stress changes are $+5.7\%$ and $-4.5\%$ relative to $S^*$.

They are unequal because of the second-order term. Near the old peak, the part of $S$ that depends on a displacement $x$ is $-|D|x^2+3C\eta^{*2}x$. At $x=\delta$, where $3C\eta^{*2}=2|D|\delta$, it equals $+|D|\delta^2$. This is positive for either sign of $C$ and amounts to about 0.6% of $S^*$. A cubic term of this assumed size thus moves the peak by about 2 N/m. A larger negative term lowers the peak further. A larger positive one raises it, but only up to a point: the slope $E+2D\eta+3C\eta^2$ has no zero once $C>D^2/(3E)$, which corresponds to $s>1/6$, and the law then has no peak at all. The values 41.9 N/m and 0.246 are exact consequences of the two-term law to the digits shown, but a real sheet need not match them that closely.

**What does temperature do?**

I take the law to describe a sheet without thermal motion of its strain. Coefficients fitted to measurements at room temperature would already contain part of the effect. For a rough scale, treat one unit cell of area $A$ as free to fluctuate under a held stress $S$. For a small extra strain $x$ its energy rises by $\tfrac12AKx^2$, where $K=dS/d\eta$. Equipartition gives this term a mean of $\tfrac12k_BT$, so

$$x_{\rm rms}=\sqrt{\frac{k_BT}{AK}} .$$

Without load, $K=E$ and $x_{\rm rms}=0.015$ at 300 K. A Boltzmann average over strains between $-0.15$ and $0.15$, with the energy that belongs to the quadratic stress law, gives the same value to this precision.

Near the peak the sheet softens. At a distance $g=\eta^*-\eta$ below it, $K=E-2|D|\eta=2|D|g$. The fluctuation is as large as the remaining distance when

$$g^2=\frac{k_BT}{2|D|gA}\quad\Rightarrow\quad g=\left(\frac{k_BT}{2|D|A}\right)^{1/3}=0.039 .$$

The stress there is lower than $S^*$ by $|D|g^2\approx1.0$ N/m, or about 2% of the peak. This is a rough scale for where thermal motion matters; it is not a predicted breaking stress. A hung weight holds $P$ fixed and not $S$, so the estimate does not apply to it directly. The harmonic formula is itself failing at that point, and neighbouring cells, which restrain each other, have been ignored. Failure by thermal fluctuation is also a matter of chance, so a long wait or a large sheet offers more opportunities and should lower the strength further.

**Would a real sheet get that far?**

A crack several nanometres long can change the answer much more than the effects estimated above. Consider a straight crack of length $2a$, perpendicular to the pull, in a sheet much larger than the crack. I take one result from linear plane elasticity without deriving it: under a remote stress $\sigma$, the crack faces open by

$$u(x)=\frac{4\sigma}{E}\sqrt{a^2-x^2},\qquad -a<x<a .$$

Imagine the crack first held shut by a stress $\sigma$ on its faces, which is then slowly removed. The face stress falls linearly to zero as the opening grows, so the released energy is half of stress times opening:

$$U=\frac12\int_{-a}^{a}\sigma u\,dx=\frac{2\sigma^2}{E}\cdot\frac{\pi a^2}{2}=\frac{\pi a^2\sigma^2}{E}.$$

The integral of the square root is the area of a half disc, $\pi a^2/2$. If each tip advances by $da$, the energy $2\pi a\sigma^2da/E$ is released, while breaking the new length costs $2G\,da$. Here $G$ is the fracture energy per length of crack. The crack can grow when the two are equal:

$$\sigma_c=\sqrt{\frac{EG}{\pi a}} .$$

A rough fracture energy for graphene is 16 J/m² of broken cross-section. Multiplied by 0.335 nm, this gives $G=5.36\times10^{-9}$ J/m. For a crack 20 nm long, $a=10$ nm and

$$\sigma_c=\sqrt{\frac{340\times5.36\times10^{-9}}{\pi\times10^{-8}}}\ \text{N/m}\approx7.6\ \text{N/m}.$$

That is 18% of the peak of $S$. As a load per original width, however, it should be set beside the ideal force maximum of 51.5 N/m, of which it is 15%. The remote strain is about 0.022, where the quadratic term is less than 5% of the linear one, so linear elasticity is reasonable away from the tips.

The strength falls as $1/\sqrt a$. Run backwards, the formula reaches the ideal 51.5 N/m at $a\approx10\ \text{nm}\times(7.6/51.5)^2\approx0.2$ nm. The whole crack is then only a few bonds long, and a continuum crack no longer has a clear meaning. The crack formula must therefore not be used to predict strengths above the ideal force maximum for still smaller $a$.

Set beside real graphene, the linear coefficient corresponds to $340/(0.335\times10^{-9})$ Pa, or about 1 TPa, which is the accepted rough size of its stiffness. Strengths of the order of 100 GPa have been inferred from pressing a fine tip into small suspended membranes of good quality, so the ideal peak has the right size for such samples. This is not an independent test if $E$ and $D$ were themselves fitted to such measurements. Large sheets often do not satisfy the assumption of a flawless lattice: they can contain tears, holes and grain boundaries. For the 20 nm crack above, the estimated breaking load per original width falls from 51.5 to about 8 N/m. If the sheet may contain such a crack lying across the pull, the crack estimate therefore gives a more useful upper limit for a design load than the peak of the stress law does. Clamps, repeated loading and a long time under load can lower the safe value further.

The main values are also listed in the numerical output below.

## Numbers as computed

```
Linear coefficient E: 340 N/m
Quadratic coefficient D: -690 N/m
Stress S at Green strain 0.05: 15.28 N/m
Stress S at Green strain 0.10: 27.10 N/m
Stress S at Green strain 0.20: 40.40 N/m
Stress S at Green strain 0.25: 41.88 N/m
Stress S at Green strain 0.30: 39.90 N/m
Peak Green strain, formula: 0.2464 (no unit)
Peak Green strain, numerical: 0.2464 (no unit)
Peak stress S, formula: 41.88 N/m
Peak stress S, numerical: 41.88 N/m
Linear law at peak strain: 83.77 N/m
Layer thickness used: 0.335 nm
Peak stress S as bulk stress: 125 GPa
Stored energy at peak of S: 6.88 J/m^2
Lattice constant used (rough): 0.246 nm
Unit cell area: 0.0524 nm^2
Stored energy per atom at peak of S: 1.13 eV
Engineering strain at peak of S: 0.2218 (no unit)
Nominal stress at peak of S: 51.17 N/m
Green strain at force maximum: 0.2661 (no unit)
Engineering strain at force maximum: 0.2378 (no unit)
Stress S at force maximum: 41.62 N/m
Maximum nominal stress: 51.51 N/m
Energy minima at 0.99 of maximum load: 1 (count)
Energy minima at 1.01 of maximum load: 0 (count)
Cubic share of peak stress assumed: 5 percent
Cubic coefficient size: 140 N/m
Peak stress with positive cubic term: 44.26 N/m
Peak strain with positive cubic term: 0.2683 (no unit)
Peak stress with negative cubic term: 40.00 N/m
Peak strain with negative cubic term: 0.2302 (no unit)
Temperature: 300 K
Thermal energy kT: 0.0259 eV
Cell strain jitter at zero load, harmonic: 0.0152 (no unit)
Same jitter, Boltzmann average: 0.0153 (no unit)
Gap to peak equal to jitter: 0.0385 (no unit)
Stress below peak at that gap: 1.03 N/m
That stress as share of peak: 2.4 percent
Fracture energy used (rough): 16 J/m^2
Fracture energy per crack length: 5.36 nJ/m
Full crack length: 20 nm
Strength with crack: 7.6 N/m
Strength with crack over peak: 0.18 (no unit)
Linear strain at crack strength: 0.022 (no unit)
```
